# Elastic trap-assisted tunnelling through a uniform barrier: the mid-barrier optimum

## A case that can be seen through

Let an electron cross a barrier of thickness $d$ in which its wave falls as $e^{-\kappa x}$. A direct crossing has a probability of order $e^{-2\kappa d}$. Now put one trap in the barrier, at the electron's energy. If the trap is in the middle, each of the two steps covers $d/2$ and has a rate proportional to $e^{-\kappa d}$. If it is a quarter of the way across, the short step is proportional to $e^{-\kappa d/2}$, but the long one to $e^{-3\kappa d/2}$. The electron must make both steps, so the long one sets the pace, and the quarter-way trap is slower by a factor of order $e^{-\kappa d/2}$ (the theorem below gives $2e^{-\kappa d/2}$). The middle is best because neither step is then slower than the other, and $e^{-\kappa d}$ is the square root of $e^{-2\kappa d}$.

The theorem makes this precise, including the prefactor. A rate cannot equal a probability, so the square root must be multiplied by a frequency, and that frequency turns out to be simple.

## Setting and theorem

The problem is one-dimensional. The barrier occupies $0<x<d$, has a flat top and carries no field. The source ($x<0$) and the drain ($x>d$) are identical. The electron has mass $m_e$ and wave number $k$ in the electrodes. In the barrier it has mass $m_b$ and lies $\varphi$ below the top, so that

$$\kappa=\frac{\sqrt{2m_b\varphi}}{\hbar},\qquad \frac{\hbar^2\kappa^2}{2m_b}=\varphi .$$

At each interface $\psi$ and $\psi'/m$ are continuous; the second condition conserves current when the mass changes. Define

$$r=\frac{k/m_e}{\kappa/m_b},\qquad G=\frac{4r}{1+r^2}.$$

The trap is an attractive delta function at $x=a$, with its level at the electron's energy. It holds one spinless electron and does not disturb the lattice. Both $\kappa a$ and $\kappa(d-a)$ are well above 1, and results are to leading order in $e^{-2\kappa a}$ and $e^{-2\kappa(d-a)}$.

**Theorem.** With the source state filled and the drain state empty, the steady rate of two-step transfer is

$$R(a)=\frac{\varphi}{\hbar}\,\frac{\sqrt T}{\cosh[2\kappa(a-d/2)]},$$

where $T$ is the direct transmission at the same energy. Its one maximum is at $a=d/2$, where $R_{\max}=(\varphi/\hbar)\sqrt T$.

## Lemma 1: direct transmission

**Claim.** Without the trap, $T=G^2e^{-2\kappa d}$ for a thick barrier.

**Proof.** Let the transmitted wave be $t\,e^{ik(x-d)}$, and write the wave in the barrier as $\alpha e^{-\kappa(x-d)}+\beta e^{\kappa(x-d)}$. Continuity at $x=d$ gives

$$\alpha+\beta=t,\qquad \beta-\alpha=irt,$$

so $\alpha=t(1-ir)/2$ and $\beta=t(1+ir)/2$. For $x<0$ the wave is $e^{ikx}+\rho e^{-ikx}$. Continuity at $x=0$ gives

$$1+\rho=\alpha e^{\kappa d}+\beta e^{-\kappa d},\qquad ir(1-\rho)=-\alpha e^{\kappa d}+\beta e^{-\kappa d}.$$

Divide the second equation by $ir$ and add it to the first, which removes $\rho$:

$$2=\alpha e^{\kappa d}\Big(1-\frac1{ir}\Big)+\beta e^{-\kappa d}\Big(1+\frac1{ir}\Big).$$

The two terms have prefactors of equal modulus, so the second is smaller by $e^{-2\kappa d}$ and is dropped. Since $1-1/(ir)=i(1-ir)/r$,

$$2=\frac{i\,t\,(1-ir)^2}{2r}e^{\kappa d}\quad\Rightarrow\quad |t|^2=\frac{16r^2}{(1+r^2)^2}e^{-2\kappa d}.$$

The electrodes are identical, so $T=|t|^2=G^2e^{-2\kappa d}$. ∎

## Lemma 2: escape from the trap

**Claim.** An electron in the trap escapes to the source and to the drain at the rates

$$\nu_L=\frac{2\varphi}{\hbar}G\,e^{-2\kappa a},\qquad \nu_R=\frac{2\varphi}{\hbar}G\,e^{-2\kappa(d-a)}.$$

**Proof.** In an unlimited barrier the trap state is $\sqrt\kappa\,e^{-\kappa|x-a|}$, normalized because $2\kappa\int_0^\infty e^{-2\kappa s}ds=1$. Near the source interface the wave arriving from the trap is $Ae^{\kappa x}$ with $A=\sqrt\kappa\,e^{-\kappa a}$. The interface adds a reflected part $A\rho'e^{-\kappa x}$ and sends $A\tau e^{-ikx}$ into the source. Continuity gives

$$1+\rho'=\tau,\qquad 1-\rho'=-ir\tau .$$

Adding these gives $2=\tau(1-ir)$, hence $|\tau|^2=4/(1+r^2)$. The outgoing current, for one electron in the trap, is the escape rate:

$$\nu_L=\frac{\hbar k}{m_e}|A\tau|^2=\frac{\hbar k}{m_e}\,\frac{4\kappa}{1+r^2}\,e^{-2\kappa a}.$$

With $k/m_e=r\kappa/m_b$ this is $(\hbar\kappa^2/m_b)\,G\,e^{-2\kappa a}$, and $\hbar\kappa^2/m_b=2\varphi/\hbar$. The drain side is the same with $a$ replaced by $d-a$. ∎

## Lemma 3: the two steps together

**Claim.** If the electrode states at the trap energy have occupations $f_L$ and $f_R$, the steady current of electrons is

$$I=\frac{\nu_L\nu_R}{\nu_L+\nu_R}(f_L-f_R).$$

**Proof.** Let $P$ be the trap occupation. The source empties the trap at rate $\nu_L(1-f_L)P$ and fills it at rate $c\,f_L(1-P)$. In equilibrium with the source alone, a narrow spinless level has $P=f_L$ and the two rates are equal, so $c=\nu_L$. The net flow from the source is then

$$\nu_Lf_L(1-P)-\nu_L(1-f_L)P=\nu_L(f_L-P).$$

The same holds for the drain. In the steady state $\nu_L(f_L-P)+\nu_R(f_R-P)=0$, so

$$P=\frac{\nu_Lf_L+\nu_Rf_R}{\nu_L+\nu_R},\qquad f_L-P=\frac{\nu_R(f_L-f_R)}{\nu_L+\nu_R}.$$

Multiplying the last expression by $\nu_L$ gives $I$. ∎

## Proof of the theorem

Set $f_L=1$, $f_R=0$ and $\delta=a-d/2$. By Lemma 2,

$$\nu_L=\nu_m e^{-2\kappa\delta},\qquad \nu_R=\nu_m e^{2\kappa\delta},\qquad \nu_m=\frac{2\varphi}{\hbar}G\,e^{-\kappa d}.$$

By Lemma 1, $G\,e^{-\kappa d}=\sqrt T$, so $\nu_m=(2\varphi/\hbar)\sqrt T$. Lemma 3 then gives

$$R=\frac{\nu_m^2}{\nu_m(e^{-2\kappa\delta}+e^{2\kappa\delta})}=\frac{\nu_m}{2\cosh 2\kappa\delta}=\frac{\varphi}{\hbar}\,\frac{\sqrt T}{\cosh 2\kappa\delta}.$$

The hyperbolic cosine has its single minimum, 1, at $\delta=0$. ∎

The product $\nu_L\nu_R$ does not depend on where the trap is, because the two distances add up to $d$. Moving the trap changes the sum $\nu_L+\nu_R$, which is smallest when the rates are equal.

## Remarks on the result

**Scaling.** The square-root law compares barriers of different thickness at fixed $\varphi$ and fixed electron energy. If $\varphi$ changes, the factor $\varphi/\hbar$ changes too. An added thickness $\Delta d$ multiplies the direct transmission by $e^{-2\kappa\Delta d}$ but the best trap rate by $e^{-\kappa\Delta d}$. Thickening an oxide therefore suppresses the trap path less than the direct path, provided a resonant trap is still present near the middle.

**A trap near an electrode.** Far from the middle on the source side, $\cosh 2\kappa\delta\approx\tfrac12e^{\kappa(d-2a)}$ and $R\approx\nu_R$: the long step limits the flow. As $a$ decreases, the exponent approaches $-2\kappa d$, that of direct tunnelling, and the trap loses its exponential advantage.

**Width of the optimum.** The rate is half its maximum when $\cosh2\kappa\delta=2$, so the full width is $\operatorname{arcosh}(2)/\kappa$. For traps spread evenly in depth, use the fact that $2\arctan e^y$ has the derivative $1/\cosh y$:

$$\int_{-\infty}^{\infty}\frac{d\delta}{\cosh2\kappa\delta}=\frac{1}{2\kappa}\Big[2\arctan e^y\Big]_{-\infty}^{\infty}=\frac{\pi}{2\kappa}.$$

They act like a layer of thickness $\pi/(2\kappa)$ in which every trap has the peak rate. Neither length depends on $d$.

**Unequal sides.** Let $\nu_L=A_Le^{-2\kappa a}$ and $\nu_R=A_Re^{-2\kappa(d-a)}$. The product is again independent of $a$, and the rates are equal when $e^{2\kappa(2a-d)}=A_L/A_R$, so

$$a_{\rm best}=\frac d2+\frac{1}{4\kappa}\ln\frac{A_L}{A_R},\qquad R_{\max}=\tfrac12\sqrt{A_LA_R}\;e^{-\kappa d}.$$

The trap moves away from the faster electrode by a distance that does not grow with $d$.

**Spin.** Suppose either spin can enter an empty trap, but repulsion forbids a second electron. Filling then has rate $2\nu_L$ and emptying $\nu_R$. The balance $2\nu_LP_0=\nu_R(1-P_0)$, with $P_0$ the probability of an empty trap, gives the rate $2\nu_L\nu_R/(2\nu_L+\nu_R)$. This is the previous case with $A_L$ doubled: the optimum moves by $\ln2/(4\kappa)$ and the peak rises by $\sqrt2$.

**Coherence.** The proof treats the steps as successive events, but loss of phase is not needed. Let a source wave of energy $E$ and unit flux drive the trap amplitude $c$ with strength $s_L$. With $\Gamma_{L,R}=\hbar\nu_{L,R}$, $\Gamma=\Gamma_L+\Gamma_R$ and the trap level at $E_r$,

$$|c|^2=\frac{|s_L|^2}{(E-E_r)^2+\Gamma^2/4}.$$

To find $|s_L|^2$, take the drain infinitely far away and fill all source states. The trap must then be full. States in $dE$ bring a flux $dE/(2\pi\hbar)$, and the integral of the Lorentzian is $2\pi/\Gamma_L$, so $|s_L|^2/(\hbar\Gamma_L)=1$. To leading order the drain does not alter this coupling. The flux into the drain is $\nu_R|c|^2$, hence

$$T_{\rm res}(E)=\frac{\Gamma_L\Gamma_R}{(E-E_r)^2+\Gamma^2/4},\qquad \int\frac{dE}{2\pi\hbar}T_{\rm res}=\frac{\Gamma_L\Gamma_R}{\hbar\Gamma}=\frac{\nu_L\nu_R}{\nu_L+\nu_R}.$$

This is the sequential rate, if the source is filled and the drain empty across the whole resonance.

## A 3 nm oxide

Take round values typical of a thin SiO$_2$ gate oxide on silicon: $d=3.0$ nm, a barrier 3.1 eV above the electrode band edge, and an electron 0.1 eV above that edge, so $\varphi=3.0$ eV. The masses are $m_b=0.5\,m_0$ and $m_e=0.9\,m_0$, with $m_0$ the free-electron mass. Then $\kappa=6.275$ nm$^{-1}$ and $\kappa d=18.82$. From the kinetic energies,

$$r^2=\frac{0.1/0.9}{3.0/0.5}=0.0185,\qquad r=0.136,\qquad G=0.534 .$$

Lemma 1 gives $T=1.28\times10^{-17}$ and $\sqrt T=3.57\times10^{-9}$. With $\varphi/\hbar=4.56\times10^{15}$ s$^{-1}$,

$$R_{\max}=(4.56\times10^{15}\ \mathrm{s^{-1}})(3.57\times10^{-9})=1.63\times10^{7}\ \mathrm{s^{-1}},$$

or 2.6 pA through one trap. Moving the trap by 0.3 nm, to $a=1.2$ nm, divides the rate by $\cosh(3.765)\approx22$ and leaves $7.5\times10^5$ s$^{-1}$. The full width is 0.21 nm and the equivalent layer 0.25 nm thick.

These formulas were tested against a numerical solution of the wave equation with the delta trap, at 25 positions from 0.9 to 2.1 nm. The total escape rate, read from the complex resonance energy, agreed with $\nu_L+\nu_R$ within a relative error of $5.9\times10^{-4}$. The energy-integrated transmission agreed with $R(a)$ within $7.3\times10^{-4}$ and was largest at the midpoint. For thicknesses of 2.0, 2.5, 3.0 and 3.5 nm, the peak rate followed the direct transmission to the fitted power 0.49998.

For comparison, direct tunnelling in one transverse channel, over a 0.1 eV window centred on the electron energy, has a rate of $3.3\times10^{-4}$ s$^{-1}$. The trap is faster by $4.9\times10^{10}$. This compares one trap with one channel; the ratio of leakage currents also depends on the density of resonant traps and on the number of channels per area.

## How far the assumptions carry

Each effect below is sized separately for the same example, with the other settings held fixed.

**Bias and temperature.** A bias of 0.1 V is a field of 0.33 MV/cm. It lowers the barrier towards the drain and raises the kinetic energy there. Both effects favour a trap nearer the source: with a slowly varying decay constant the optimum is at 1.48 nm and the rate rises by a factor 1.37. At 300 K, with the level midway between the two Fermi levels, $f_L-f_R=0.75$. This puts the source Fermi level 0.15 eV above its band edge, which in bulk silicon takes about $3\times10^{20}$ electrons per cm$^3$. At $10^{18}$ cm$^{-3}$ the source state is filled with a probability below $10^{-3}$, and the rate is reduced accordingly.

**Spin.** The optimum moves by 0.028 nm and the peak rises by 1.41.

**Image charge.** Between ideal metal electrodes, the images of a charge at the midpoint lie at distances $nd$ on both sides with alternating sign. Half their interaction energy with the charge is

$$W=-\frac{e^2}{4\pi\epsilon_0\epsilon\,d}\Big(1-\tfrac12+\tfrac13-\dots\Big)=-\frac{e^2\ln2}{4\pi\epsilon_0\epsilon\,d}.$$

With $\epsilon=2.2$ this is $-0.15$ eV, and the lowering is larger near the electrodes. With a local decay constant integrated between the classical turning points, it raises $e^{-\kappa d}$ by a factor of about 7. The image potential diverges at the interfaces, so the factor on the full rate depends on how it is cut off there: about 6, 9 and 13 if the potential is not allowed below $+1$, $0$ and $-1$ eV relative to the electrode band edge. Silicon has a finite permittivity and forms weaker images than a metal. The lowering is symmetric and does not favour either side.

**Oxide mass.** Taking $0.4\,m_0$ instead of $0.5\,m_0$ raises the peak rate by a factor of about 6.5. An absolute rate is thus much less certain than the mass in its exponent. Both $\kappa=\sqrt{2m_b\varphi}/\hbar$ and the prefactor $\varphi/\hbar$ assume a parabolic band, which is doubtful 3 eV into a gap of about 9 eV, so $m_b$ is best read as a mass fitted at this depth. If $0.5\,m_0$ were instead the band-edge mass of a two-band dispersion $\kappa^2\propto\varphi(1-\varphi/E_g)$ with $E_g=9$ eV, $\kappa$ would be 5.1 nm$^{-1}$ and $e^{-\kappa d}$ about 30 times larger.

**Three dimensions.** A point-like trap has the wave $\sqrt{\kappa/2\pi}\,e^{-\kappa\varrho}/\varrho$ at distance $\varrho$. Its component of transverse wave number $q$ decays with $\kappa_q=\sqrt{\kappa^2+q^2}$ and has the amplitude $\sqrt{2\pi\kappa}\,e^{-\kappa_qa}/\kappa_q$ on a plane at distance $a$. If $q$ is conserved, an electrode with a single conduction-band valley, centred at $q=0$, accepts components up to $q_{\max}^2=2m_tE/\hbar^2$, with $E=0.1$ eV and transverse mass $m_t=0.2\,m_0$. Summing the outgoing currents gives

$$\nu_L=\int_0^{q_{\max}}\!q\,dq\,\frac{\kappa}{\kappa_q^2}\,\frac{4}{1+r_q^2}\,\frac{\hbar k_z}{m_e}\,e^{-2\kappa_qa},$$

where $k_z=k\sqrt{1-q^2/q_{\max}^2}$ and $r_q$ is $r$ with $k_z$ and $\kappa_q$. Here $q_{\max}\ll\kappa$, so $\kappa_q\approx\kappa$ and $r_q^2$ is negligible. The average of $k_z/k$ over the disc of allowed $q$ is $2/3$. Relative to one dimension the rate is therefore multiplied by about

$$\frac{q_{\max}^2}{2\kappa^2}\cdot\frac23=\frac{m_tE}{3m_b\varphi}=\frac{0.2\times0.1}{3\times0.5\times3.0}=0.0044 .$$

The full integral gives 0.0042 and a peak rate of $6.9\times10^4$ s$^{-1}$. A (100) silicon surface has two such valleys; how they share the transmitted wave depends on the interface and is not treated here. The prefactor $\varphi/\hbar$ thus belongs to the one-dimensional model. The dependence on position and thickness nearly survives for these numbers: among the 25 positions the midpoint is still the fastest, and the fitted power of $T$ is 0.501.

**Lattice relaxation.** Suppose that charging the trap displaces an oscillator of mass $M$ and frequency $\omega$ by $b$, with relaxation energy $\tfrac12M\omega^2b^2=S\hbar\omega$. Two ground-state Gaussians displaced by $b$ have the squared overlap $e^{-M\omega b^2/2\hbar}=e^{-S}$, which is the probability that a transition in a cold lattice creates no phonon. For a relaxation energy of 1.0 eV and phonons of 0.06 eV, $S=16.7$ and the probability is $5.8\times10^{-8}$. Averaged over the thermal states at 300 K, the probability of an unchanged phonon number is about $2\times10^{-5}$. It multiplies both elastic escape rates, and so the elastic two-step rate if no other step can fill or empty the trap.

**The model beside a real oxide.** The thickness, barrier height and oxide mass are in the usual range for thin SiO$_2$. The field is not: transistors work at several MV/cm, where the barrier is far from flat. To first order a drop $V$ across the oxide lowers the mean barrier by $eV/2$ and raises $e^{-\kappa d}$ by $\exp(\kappa d\,eV/4\varphi)$, about 5 for 1 V. This is the exponential alone: the interface factor at the drain also grows, so the best trap rate rises by about 8 and the optimum moves to about 1.38 nm. Of the effects sized above, lattice relaxation is the largest. With the phonon energy assumed there, a trap that relaxes by 1 eV loses nearly five orders of magnitude of its elastic rate at 300 K, and phonon-assisted steps, which the theorem does not describe, can then carry the current. Their two steps may occur at different energies, with different decay constants, so the midpoint is no longer guaranteed to be best. Within the one-dimensional, flat-barrier model, the theorem multiplied by the probability of an unchanged phonon number gives the rate when both steps are elastic and no phonon-assisted steps compete. The example does not meet this condition: at 300 K emitting one phonon is about 3 times, and two about 8 times, as likely as no change. With the Fermi levels above, the elastic step makes only about a fifth of the captures and a third of the escapes, and the total current is about 4 times the elastic estimate. For a point-like trap the three-dimensional reduction found above applies as well. The theorem does not give the total leakage. The numerical output below lists the main values.

## Computed results

```
oxide thickness d                    3.0 nm
barrier above electrode band edge    3.1 eV
electron energy above band edge      0.1 eV
barrier above electron phi           3.0 eV
oxide mass                           0.5 m0
electrode mass, normal               0.9 m0
electrode mass, transverse           0.2 m0
bias                                 0.1 V
temperature                          300 K
decay constant kappa                 6.275 1/nm
kappa d                              18.82
interface factor G                   0.5344
direct transmission T                1.276e-17
sqrt(T)                              3.572e-09
phi/hbar                             4.558e+15 1/s
escape rate to one side, midpoint    3.256e+07 1/s
peak two-step rate, formula          1.6278e+07 1/s
peak two-step rate, exact waves      1.6278e+07 1/s
current through one trap             2.608 pA
rate for trap at 1.2 nm              7.541e+05 1/s
same, exact waves                    7.540e+05 1/s
full width at half maximum           0.210 nm
equivalent layer thickness           0.250 nm
fitted power of T, exact waves       0.49998
largest error of escape rates        5.9e-04
largest error of two-step rates      7.3e-04
direct rate, one channel             3.298e-04 1/s
trap rate / direct channel rate      4.94e+10
oxide field                          0.33 MV/cm
tilted barrier: best position        1.480 nm
tilted barrier: rate factor          1.368
thermal factor f_L - f_R             0.747
spin: shift of best position         0.0276 nm
spin: rate factor                    1.4142
optical permittivity, relative       2.2
image energy at midpoint             -0.151 eV
image lowering: exponential factor   7.30
lighter oxide mass tried             0.4 m0
lighter oxide mass: rate factor      6.55
3D point trap: peak rate             6.899e+04 1/s
3D point trap: rate factor           4.24e-03
3D point trap: fitted power of T     0.5013
lattice relaxation energy            1.0 eV
phonon energy                        0.06 eV
relaxation / phonon energy           16.7
elastic weight, cold lattice         5.78e-08
elastic weight, 300 K                1.95e-05
```
